\section*{Relaxation rate and stiffness of a dopant--defect pairing reaction}

\subsection*{1. Premises}

A substitutional dopant A binds a point defect X, an interstitial or a vacancy, into a pair:
\begin{equation}
\mathrm{A}+\mathrm{X}\rightleftharpoons\mathrm{AX}.
\end{equation}
Write $a$, $v$ and $p$ for the concentrations of free dopant, free defect and pair. The model has four premises.
\begin{enumerate}
\item The concentrations are continuous functions of depth $z$ and time $t$ in a slab $0\le z\le L$ at constant temperature.
\item Pairing is the sole reaction. Its net rate follows mass action, $R=k_f a v-k_r p$, with positive constants $k_f$ (volume per time) and $k_r$ (inverse time).
\item The free dopant is immobile. Defects and pairs obey Fick's law without drift, with constant positive diffusivities $D_v$ and $D_p$. The larger of the two is called $D_{\max}$.
\item No particle crosses the faces of the slab.
\end{enumerate}
Each pairing event removes one dopant and one defect and creates one pair, so
\begin{equation}\label{eq:model}
\frac{\partial a}{\partial t}=-R,\qquad
\frac{\partial v}{\partial t}=D_v\frac{\partial^2 v}{\partial z^2}-R,\qquad
\frac{\partial p}{\partial t}=D_p\frac{\partial^2 p}{\partial z^2}+R .
\end{equation}

\subsection*{2. Equilibrium of a closed cell}

Begin with a closed cell in which the concentrations are uniform, so that the diffusion terms vanish.

\paragraph{Predict.} Three concentrations change with time. How many of them can change independently?

\medskip
One can. Adding the third equation of \eqref{eq:model} to the first or to the second cancels $R$, so the totals
\begin{equation}
a_{\mathrm{tot}}=a+p,\qquad v_{\mathrm{tot}}=v+p
\end{equation}
are constant; we take both to be positive. Eliminating $a$ and $v$ leaves
\begin{equation}\label{eq:cell}
\frac{dp}{dt}=f(p)=k_f(a_{\mathrm{tot}}-p)(v_{\mathrm{tot}}-p)-k_r p .
\end{equation}
Non-negative concentrations require $0\le p\le\min(a_{\mathrm{tot}},v_{\mathrm{tot}})$. The function $f$ is an upward-opening parabola, positive at the lower end of this interval and negative at the upper end. The equilibrium is therefore unique and is the smaller root of $f$. With $K=k_r/k_f$ and $\Sigma=a_{\mathrm{tot}}+v_{\mathrm{tot}}+K$, the condition $f=0$ reads $p^2-\Sigma p+a_{\mathrm{tot}}v_{\mathrm{tot}}=0$, and
\begin{equation}\label{eq:pe}
p_e=\frac{\Sigma-\sqrt{\Sigma^2-4a_{\mathrm{tot}}v_{\mathrm{tot}}}}{2}
=\frac{2a_{\mathrm{tot}}v_{\mathrm{tot}}}{\Sigma+\sqrt{\Sigma^2-4a_{\mathrm{tot}}v_{\mathrm{tot}}}} .
\end{equation}
The free concentrations at equilibrium are $a_e=a_{\mathrm{tot}}-p_e$ and $v_e=v_{\mathrm{tot}}-p_e$. Pairs then form and break at the same rate,
\begin{equation}\label{eq:balance}
\rho=k_f a_e v_e=k_r p_e .
\end{equation}

\subsection*{3. The relaxation rate}

Displace the cell from equilibrium at fixed totals: $p=p_e+x$, $a=a_e-x$, $v=v_e-x$.

\paragraph{Predict.} Each pair breaks up at the rate $k_r$. Does a small excess $x$ decay at that rate, more slowly, or faster?

\medskip
It decays faster, because the excess pairs have also depleted both reactants and so reduced the rate of formation. Substitution in \eqref{eq:cell} gives
\begin{equation}
\frac{dx}{dt}=(k_f a_e v_e-k_r p_e)-\bigl[k_f(a_e+v_e)+k_r\bigr]x+k_f x^2 .
\end{equation}
The first bracket vanishes by \eqref{eq:balance}. Hence
\begin{equation}\label{eq:lambda}
\frac{dx}{dt}=-\lambda x+k_f x^2,\qquad
\boxed{\lambda=k_f(a_e+v_e)+k_r}
\end{equation}
and, to first order in $x$, the departure decays as $e^{-\lambda t}$. The concentrations in $\lambda$ are the free ones at equilibrium. In terms of the totals, \eqref{eq:pe} gives
\begin{equation}
\lambda=k_f(\Sigma-2p_e)=k_f\sqrt{\Sigma^2-4a_{\mathrm{tot}}v_{\mathrm{tot}}} .
\end{equation}

\paragraph{Predict.} Compared with what must the initial departure $x_0$ be small?

\medskip
The quadratic equation \eqref{eq:lambda} can be solved in full to find out. For $x_0\ne0$ put $y=1/x$; then $dy/dt=\lambda y-k_f$, whose solution is $y=k_f/\lambda+(1/x_0-k_f/\lambda)e^{\lambda t}$. Inverting,
\begin{equation}
x(t)=\frac{x_0e^{-\lambda t}}{1-\epsilon\,(1-e^{-\lambda t})},\qquad
\epsilon=\frac{k_f x_0}{\lambda}.
\end{equation}
Since $x_0\le\min(a_e,v_e)$, we have $\epsilon<1/2$, so the denominator stays positive and the cell returns to equilibrium. The ratio of the pure exponential $x_0e^{-\lambda t}$ to $x(t)$ is that denominator, which differs from 1 by at most $|\epsilon|$. A small departure therefore means $|x_0|\ll\lambda/k_f=a_e+v_e+K$.

\subsection*{4. Adding diffusion}

Now let the departures $\delta a$, $\delta v$, $\delta p$ from the uniform equilibrium depend on depth. Dropping the second-order term $k_f\,\delta a\,\delta v$ gives
\begin{equation}
R=\alpha\,\delta a+\beta\,\delta v-k_r\,\delta p,\qquad
\alpha=k_f v_e,\quad \beta=k_f a_e ,
\end{equation}
so that $\lambda=\alpha+\beta+k_r$. The functions $\cos qz$ with $q=m\pi/L$, $m=0,1,2,\dots$, form a complete set on the slab and have zero slope at both faces, as premise 4 requires. Inserting $(\delta a,\delta v,\delta p)^{T}=\mathbf u(t)\cos qz$ in \eqref{eq:model} gives
\begin{equation}\label{eq:M}
\frac{d\mathbf u}{dt}=-M\mathbf u,\qquad
M=\begin{pmatrix}
\alpha&\beta&-k_r\\
\alpha&\beta+q^2D_v&-k_r\\
-\alpha&-\beta&k_r+q^2D_p
\end{pmatrix}.
\end{equation}
The eigenvalues of $M$ are the decay rates at wavenumber $q$.

\paragraph{Predict.} What are the three rates at $q=0$, and can any of them become complex or negative when $q>0$?

\medskip
Rescale the amplitudes with $C=\operatorname{diag}(a_e,v_e,p_e)$. By \eqref{eq:balance}, $\alpha=\rho/a_e$, $\beta=\rho/v_e$ and $k_r=\rho/p_e$, and multiplying out gives
\begin{equation}
H=C^{-1/2}MC^{1/2}=\mathbf g\,\mathbf g^{T}+q^2\operatorname{diag}(0,D_v,D_p),\qquad
\mathbf g=\bigl(\sqrt\alpha,\sqrt\beta,-\sqrt{k_r}\bigr)^{T}.
\end{equation}
The matrix $H$ is real and symmetric and has the same eigenvalues as $M$. These are therefore real; order them as $\mu_1\le\mu_2\le\mu_3$. At $q=0$ the matrix has rank one and $|\mathbf g|^2=\lambda$, so the rates are $0$, $0$ and $\lambda$. The two zeros belong to the two conserved totals.

For $q>0$, take a unit vector $\mathbf e$ and form
\begin{equation}\label{eq:form}
\mathbf e^{T}H\mathbf e=(\mathbf g\cdot\mathbf e)^2+q^2\bigl(D_v e_2^2+D_p e_3^2\bigr).
\end{equation}
This could vanish only with $e_2=e_3=0$ and then $e_1=0$, which is impossible for a unit vector. All three rates are thus positive.

The Courant--Fischer min--max theorem for symmetric matrices turns \eqref{eq:form} into bounds. Along $\mathbf g$ the form is at least $\lambda$. In no direction does it exceed $\lambda+q^2D_{\max}$, and on the plane perpendicular to $\mathbf g$ it is at most $q^2D_{\max}$. Therefore
\begin{equation}\label{eq:bounds}
0<\mu_1\le\mu_2\le q^2D_{\max},\qquad
\lambda\le\mu_3\le\lambda+q^2D_{\max}.
\end{equation}
When $q^2D_{\max}\ll\lambda$, there is one fast mode, which restores the reaction balance, and there are two slow ones.

\subsection*{5. The stiffness}

The form \eqref{eq:form} does not decrease as $q$ grows, so neither does any $\mu_j$. The choice $\mathbf e=(1,0,0)^T$ also shows that $\mu_1\le\alpha<\lambda$. The slowest non-zero rate in the slab is consequently $\mu_1$ at $q_1=\pi/L$. We define the stiffness of the reaction in the slab as the ratio
\begin{equation}\label{eq:Sdef}
S=\frac{\lambda}{\mu_1(q_1)} .
\end{equation}
From \eqref{eq:bounds} it follows at once that
\begin{equation}\label{eq:Slow}
S\ge\frac{\lambda L^2}{\pi^2D_{\max}} .
\end{equation}

\paragraph{Predict.} The right side is the relaxation rate times a diffusion time. Which diffusivity makes such a product equal to $S$ in a thick slab: $D_v$, $D_p$, or neither?

\medskip
To decide, we need the slow rates themselves. The matrix $M-\mu\mathbf 1$ is a diagonal matrix plus one of rank one, whose diagonal entries are $\alpha$, $\beta$ and $k_r$. Its determinant is the product of the entries of the diagonal matrix, plus each of $\alpha$, $\beta$, $k_r$ times the product of the other two entries. With $d_v=q^2D_v$ and $d_p=q^2D_p$,
\begin{equation}
\det(M-\mu\mathbf 1)=(\alpha-\mu)(d_v-\mu)(d_p-\mu)-\beta\mu(d_p-\mu)-k_r\mu(d_v-\mu).
\end{equation}
Collecting powers of $\mu$ gives the characteristic equation
\begin{equation}\label{eq:cubic}
\mu^3-\bigl[\lambda+q^2(D_v+D_p)\bigr]\mu^2+\bigl[q^2B+q^4D_vD_p\bigr]\mu-q^4\alpha D_vD_p=0,
\end{equation}
where
\begin{equation}
B=\alpha(D_v+D_p)+\beta D_p+k_rD_v .
\end{equation}
By Vieta's relations, the roots satisfy
\begin{equation}
\mu_3(\mu_1+\mu_2)+\mu_1\mu_2=q^2B+q^4D_vD_p,\qquad
\mu_1\mu_2\mu_3=q^4\alpha D_vD_p .
\end{equation}
Let $q\to0$ with the other parameters fixed. By \eqref{eq:bounds}, $\mu_3\to\lambda$ and $\mu_1\mu_2$ is of order $q^4$. Hence $(\mu_1+\mu_2)/q^2\to B/\lambda$ and $\mu_1\mu_2/q^4\to\alpha D_vD_p/\lambda$. A sum and a product fix two numbers, so $\mu_1/q^2$ and $\mu_2/q^2$ tend to the roots of $\lambda D^2-BD+\alpha D_vD_p=0$:
\begin{equation}\label{eq:D12}
D_1=\frac{2\alpha D_vD_p}{B+\sqrt{B^2-4\lambda\alpha D_vD_p}},\qquad
D_2=\frac{B+\sqrt{B^2-4\lambda\alpha D_vD_p}}{2\lambda}.
\end{equation}
Inserting $\mu_1\simeq q_1^2D_1$ in \eqref{eq:Sdef} gives the result for a thick slab:
\begin{equation}\label{eq:S}
\boxed{S\simeq\frac{1}{\pi^2}\,\lambda\,\frac{L^2}{D_1}}\qquad
\text{for}\quad \frac{\pi^2D_{\max}}{\lambda L^2}\to0 .
\end{equation}
The answer to the question is neither: the diffusion time $L^2/D_1$ contains the effective diffusivity of the slowest coupled mode. This holds under premises 1--4 for small departures from a uniform equilibrium.

For scarce defects, take the leading order of \eqref{eq:D12} as $\alpha\to0$ at fixed $\beta$ and $k_r$. Then $B\to\beta D_p+k_rD_v$, $D_1\simeq\alpha D_vD_p/B$ and $D_2\simeq B/(\beta+k_r)$. Expressing the rates through $\rho$ and the concentrations,
\begin{equation}\label{eq:dilute}
D_1\simeq\frac{1}{a_e}\,\frac{(v_eD_v)(p_eD_p)}{v_eD_v+p_eD_p},\qquad
D_2\simeq\frac{v_eD_v+p_eD_p}{v_e+p_e}.
\end{equation}
Here $D_2$ is the average diffusivity of a defect over its free and paired states. In contrast, $D_1$ is less than $(p_e/a_e)D_p$, so a small paired fraction of the dopant makes the system stiff.

\subsection*{6. What stiffness costs a solver}

Divide the slab into $J\ge2$ cells of width $h=L/J$, with unknowns at the cell centres. Use the three-point second difference, and impose zero flux by mirroring the end cells. The sampled cosines with $m=0,\dots,J-1$ remain modes, because
\begin{equation}
\frac{\cos q(z+h)-2\cos qz+\cos q(z-h)}{h^2}=-\tilde q^{\,2}\cos qz,\qquad
\tilde q^{\,2}=\frac{4}{h^2}\sin^2\frac{qh}{2}.
\end{equation}
The rates on the grid are thus those of \eqref{eq:M} with $\tilde q$ in place of $q$. The largest, $\mu_{\max}$, is $\mu_3$ at $m=J-1$, and \eqref{eq:bounds} gives
\begin{equation}\label{eq:mumax}
\lambda\le\mu_{\max}\le\lambda+\frac{4D_{\max}}{h^2}.
\end{equation}

\paragraph{Predict.} Once the fast mode has died away, may the forward Euler method take steps much longer than $1/\lambda$? Would a coarser grid allow them?

\medskip
A forward Euler step $\Delta t$ multiplies a mode of rate $\mu$ by $1-\mu\Delta t$, whatever its amplitude. To keep every mode, and hence any rounding error, from growing, we need $|1-\mu\Delta t|\le1$ for all rates, that is,
\begin{equation}\label{eq:dt}
\Delta t\le\frac{2}{\mu_{\max}}\le\frac{2}{\lambda}.
\end{equation}
The last bound contains neither the amplitude nor $h$, so both answers are no. Covering the slow decay time $1/\mu_1(q_1)$ takes at least $S/2$ steps.

A backward Euler step multiplies the mode by $1/(1+\mu\Delta t)$, which lies between 0 and 1 for every positive rate and step. Following a mode over its own decay time in $n$ steps gives the factor $(1+1/n)^{-n}$ in place of $e^{-1}$. The relative error is
\begin{equation}\label{eq:err}
\eta=e\,(1+1/n)^{-n}-1,
\end{equation}
which does not depend on $S$.

\subsection*{7. Illustration: phosphorus--vacancy pairs in silicon}

Let A be phosphorus and X the vacancy in a silicon slab at $900\,^{\circ}\mathrm{C}$, or $T=1173.15$ K. The slab has $L=1000$ nm and $a_{\mathrm{tot}}=10^{18}\ \mathrm{cm^{-3}}$. We take capture to follow Smoluchowski's law for steady, force-free diffusion to a fixed absorbing sphere of radius $r_c$, and we give $K$ an Arrhenius form with binding energy $E_b$ and Boltzmann's constant $k_B$:
\begin{equation}
k_f=4\pi r_cD_v,\qquad K=K_0\,e^{-E_b/k_BT},\qquad k_r=k_fK .
\end{equation}
The following parameters are assumed, so the results are those of the model and not measured properties of silicon:
\begin{itemize}
\item diffusivities $D_v=10^{-6}\ \mathrm{cm^2/s}$ and $D_p=10^{-7}\ \mathrm{cm^2/s}$;
\item capture radius $r_c=0.5$ nm;
\item binding energy $E_b=1.0$ eV and prefactor $K_0=10^{22}\ \mathrm{cm^{-3}}$;
\item total vacancy concentration $v_{\mathrm{tot}}=3 \times 10^{10}\ \mathrm{cm^{-3}}$.
\end{itemize}
They give $k_f=6.28 \times 10^{-13}\ \mathrm{cm^3/s}$ and $K=5.06 \times 10^{17}\ \mathrm{cm^{-3}}$. From \eqref{eq:pe}, $p_e=1.99 \times 10^{10}\ \mathrm{cm^{-3}}$, $v_e=1.01 \times 10^{10}\ \mathrm{cm^{-3}}$ and $a_e=1.00 \times 10^{18}\ \mathrm{cm^{-3}}$.

\paragraph{Predict.} Which of the three terms of $\lambda$ is the largest, and will the lower bound \eqref{eq:Slow} be close to $S$?

\medskip
The terms are $k_fa_e=6.28 \times 10^{5}\ \mathrm{s^{-1}}$, $k_r=3.18 \times 10^{5}\ \mathrm{s^{-1}}$ and $k_fv_e=0.00633\ \mathrm{s^{-1}}$. The largest is the first, the rate at which a free vacancy is captured. Their sum is
\begin{equation}
\lambda=9.46 \times 10^{5}\ \mathrm{s^{-1}},\qquad 1/\lambda=1.06 \times 10^{-6}\ \mathrm{s}.
\end{equation}
Any departure of the closed cell has $|x_0|\le v_{\mathrm{tot}}$, so $|\epsilon|\le1.99 \times 10^{-8}$ and all such departures count as small.

Equation \eqref{eq:D12} gives $D_1=1.66 \times 10^{-15}\ \mathrm{cm^2/s}$ and $D_2=4.02 \times 10^{-7}\ \mathrm{cm^2/s}$. At $q_1=\pi/L$ the roots of the cubic \eqref{eq:cubic} compare with their thick-slab limits as follows.
\begin{center}
\begin{tabular}{lll}
Mode & Root of the cubic ($\mathrm{s^{-1}}$) & Limit ($\mathrm{s^{-1}}$)\\
\hline
$\mu_1$ & $1.6413 \times 10^{-6}$ & $q_1^2D_1=1.6417 \times 10^{-6}$\\
$\mu_2$ & $396.92$ & $q_1^2D_2=397.10$\\
$\mu_3$ & $9.4687 \times 10^{5}$ & $\lambda=9.4618 \times 10^{5}$
\end{tabular}
\end{center}
The stiffness \eqref{eq:Sdef} is
\begin{equation}
S=5.76 \times 10^{11},
\end{equation}
and the product formula \eqref{eq:S} reproduces it to $0.026$ percent. The lower bound \eqref{eq:Slow} is $959$, far below $S$. The gap is the factor $D_{\max}/D_1$, which by \eqref{eq:dilute} is large because the ratio of paired to free phosphorus is as small as $p_e/a_e=1.99 \times 10^{-8}$.

Finally, take $J=20$ cells, so that $h=50$ nm. The grid term in \eqref{eq:mumax}, $4D_{\max}/h^2=1.60 \times 10^{5}\ \mathrm{s^{-1}}$, is smaller than $\lambda$, so the reaction supplies most of $\mu_{\max}=1.06 \times 10^{6}\ \mathrm{s^{-1}}$. By \eqref{eq:dt}, forward Euler needs $\Delta t\le1.88 \times 10^{-6}$ s, and hence $3.23 \times 10^{11}$ steps to cover the slow decay time of $6.09 \times 10^{5}$ s. By \eqref{eq:err}, backward Euler follows the slowest mode over its decay time in $n=100$ steps with a time-stepping error of $0.50$ percent.